# Why a null-biased push-pull Mach-Zehnder keeps binary phases opposite

A driver is asked to put +14 V and −14 V on an optical modulator, one level for each binary symbol. It delivers +15.4 V and −11.9 V. In a plain phase modulator, where voltage sets phase directly, both symbols leave with the wrong phase. In an ideal push-pull Mach-Zehnder modulator biased at null, the two fields differ in strength but remain 180° apart. The voltage error has gone entirely into amplitude.

This depends on conditions that matter in practice. It is assured when the light is split equally, the error appears with opposite sign in the two arms, each symbol keeps its intended sign, and neither drive exceeds a limit derived below.

## Two phasors turning in opposite directions

Light of field $E_{\rm in}$ is divided equally between two arms and recombined. With time factor $e^{-i\omega t}$, an increase $\phi$ in optical path phase multiplies the field by $e^{i\phi}$. Let $\phi_1$ and $\phi_2$ be the phases of the arms, with any static phase shared by both left out. At null bias the arms cancel when $\phi_1=\phi_2$, so

$$\frac{E}{E_{\rm in}}=\frac12\left(e^{i\phi_1}-e^{i\phi_2}\right).\tag{1}$$

The minus sign can come from a static phase of $\pi$ in arm 2. It also arises without bias in a device made of two 3 dB directional couplers. There, light that crosses over acquires a factor $i$ at each coupler, and light reaching the output on the input side has crossed twice or not at all. The two paths carry $i^2=-1$ and $+1$.

Define the common phase and the phase difference,

$$\phi_c=\frac{\phi_1+\phi_2}{2},\qquad \Delta=\phi_1-\phi_2,$$

so that $\phi_1=\phi_c+\Delta/2$ and $\phi_2=\phi_c-\Delta/2$. Taking $e^{i\phi_c}$ out of (1) leaves $(e^{i\Delta/2}-e^{-i\Delta/2})/2=i\sin(\Delta/2)$, hence

$$\frac{E}{E_{\rm in}}=i\,e^{i\phi_c}\sin\frac{\Delta}{2}.\tag{2}$$

The two quantities have separate tasks. The common phase rotates the output field. The phase difference supplies a real number, which may be positive or negative, and so sets the size and sign of the field along the direction fixed by $\phi_c$.

Push-pull drive means $\phi_1=+\theta$ and $\phi_2=-\theta$. Then $\phi_c=0$, $\Delta=2\theta$ and

$$\frac{E}{E_{\rm in}}=i\sin\theta.\tag{3}$$

In the complex plane, two phasors of equal length turn by equal angles in opposite senses. In their difference the components along the real axis cancel and those along the imaginary axis add. The output is confined to a straight line through the origin, and a change of voltage slides it along that line.

## Where the 180° comes from, and where it ends

Let $V$ be the voltage magnitude on each electrode, with a sign that labels the symbol, and let the arm phase be proportional to it:

$$\theta=\frac{\pi V}{2V_\pi}.\tag{4}$$

Here $V_\pi$ takes the output from null to maximum, since $V=V_\pi$ gives $\theta=\pi/2$. Definitions of $V_\pi$ that refer to the voltage between the two electrodes differ from this one by a factor of two.

Write the drives as $V_+>0$ and $V_-<0$, and the magnitudes of their arm phases as $\theta_+$ and $\theta_-$. The two fields are $E_+=iE_{\rm in}\sin\theta_+$ and $E_-=-iE_{\rm in}\sin\theta_-$, so

$$\frac{E_+}{E_-}=-\frac{\sin\theta_+}{\sin\theta_-}.\tag{5}$$

If both angles lie between 0 and $\pi$, both sines are positive and the ratio is a negative real number. Its argument is $\pi$, whatever the two magnitudes are. By (4), this is assured when

$$0<V_+<2V_\pi,\qquad -2V_\pi<V_-<0.$$

At $|V|=2V_\pi$ the output returns to zero. Between $2V_\pi$ and $4V_\pi$ the sine has changed sign, so the symbol is inverted. One drive in that range makes the two phases equal; both drives in that range give opposite fields again, with the symbols exchanged.

The same reasoning covers the transition between symbols. For drives up to $V_\pi$, the field shrinks to zero along one half of the line and grows along the other; with larger drives it also passes through a maximum on each side. Its phase is constant on each side and jumps by $\pi$ at the zero.

Proportionality in (4) is not essential. If the arm phase is any odd function of voltage, the two arms still carry $+\theta(V)$ and $-\theta(V)$, and (3) stands. It is then enough that $\theta(V)$ lies between 0 and $\pi$ for the positive symbol and between $-\pi$ and 0 for the negative one.

## What the null bias contributes

Suppose arm 1 acquires an additional static phase $\beta$. Then $\phi_c=\beta/2$ and $\Delta=2\theta+\beta$, and (2) gives

$$\frac{E}{E_{\rm in}}=i\,e^{i\beta/2}\sin\left(\theta+\frac{\beta}{2}\right).\tag{6}$$

The line has turned by $\beta/2$, but it is the same line for both symbols. They remain opposite as long as the two sines have opposite signs. With equal drive magnitudes other than $V_\pi$, a small bias error therefore makes the amplitudes unequal. It leaves the separation at 180°.

Unless $\theta_++\theta_-=\pi$, as at full drive, a large enough bias error can remove the sign change. At quadrature, $\beta=\pi/2$, both sines are positive when $|\theta|<\pi/4$. The two symbols then have equal phases and different powers, which is intensity modulation.

Equal splitting and push-pull drive thus fix the line. Null bias places the sign change at zero voltage, so that equal and opposite drives give equal and opposite fields.

Null bias also brings a symmetry that survives in less ideal devices. Let each arm multiply its field by a complex response $G(v)$, which may include nonlinear phase and voltage-dependent loss, and let the arms be identical and driven by $+v$ and $-v$. The output is

$$\frac{E(v)}{E_{\rm in}}=\frac12\left[G(v)-G(-v)\right],\qquad E(-v)=-E(v).\tag{7}$$

Equal drive magnitudes therefore give opposite fields for any $G$ that leaves a nonzero output. Unequal magnitudes are a stricter demand, because $E(v_1)$ and $E(v_2)$ must then lie on one line through the origin, on opposite sides of it. A lossless response with odd phase meets it within the phase limits given earlier.

## An aluminium nitride modulator

Take an aluminium nitride (AlN) waveguide modulator at 1550 nm, with the electric field vertical along the crystal's $c$ axis and light polarised in the same direction. A differential driver feeds one electrode above each arm, over a common ground. The refractive index is $n=2.12$ and the Pockels coefficient $r=1.0$ pm/V, both rough typical values. The electrode gap is $g=4.0$ µm, the arm length $L=4.0$ cm, and the factor $\Gamma=0.40$ accounts for mode overlap and for the division of voltage between AlN and oxide.

In a field $F$ the Pockels effect changes $1/n^2$ by $rF$. The new index is

$$n(F)=\left(\frac1{n^2}+rF\right)^{-1/2}=n-\frac{n^3rF}{2}+\frac{3n^5r^2F^2}{8}-\dots\tag{8}$$

Arm 1 receives $-V$, so its index rises and its phase is $+\theta$; arm 2 receives $+V$. Keeping the linear term, with $F=-V/g$ in arm 1,

$$\theta=\frac{2\pi L}{\lambda}\,\Gamma\,\frac{n^3rV}{2g}=\frac{\pi n^3r\Gamma L}{\lambda g}V.$$

Comparison with (4) gives

$$V_\pi=\frac{\lambda g}{2n^3r\Gamma L}
=\frac{(1.55\times10^{-6})(4.0\times10^{-6})}{2(9.53)(1.0\times10^{-12})(0.40)(0.040)}\ {\rm V}=20.3\ {\rm V}.$$

The actual drives are 10% above and 15% below the nominal 14 V:

| Quantity | Plus symbol | Minus symbol |
|---|---:|---:|
| Drive | 15.4 V | −11.9 V |
| Magnitude of arm phase | 1.190 rad | 0.919 rad |
| Relative field magnitude | 0.928 | 0.795 |
| Relative power | 0.862 | 0.632 |

Both magnitudes are far below $2V_\pi=40.7$ V, so the ideal separation is 180°, although the powers differ by more than a quarter of the larger one.

The amplitude errors can be read from (3). For a nominal phase $\theta_0$ and relative drive error $\delta$,

$$\frac{\sin[\theta_0(1+\delta)]}{\sin\theta_0}
=\cos(\theta_0\delta)+\cot\theta_0\,\sin(\theta_0\delta)
\approx1+\delta\,\theta_0\cot\theta_0-\frac{\theta_0^2\delta^2}{2}.$$

At 14 V, $\theta_0=1.081$ rad and $\theta_0\cot\theta_0=0.58$. A drive error is thus reduced to about 0.58 of its relative size at first order, and the quadratic term lowers both amplitudes a little. Relative to the nominal amplitude of 0.883, the plus symbol is 5.2% high and the minus symbol 9.9% low.

At full drive, $\theta_0=\pi/2$, the cotangent vanishes. The amplitude becomes $\cos(\pi\delta/2)\approx1-\pi^2\delta^2/8$, and a 10% error costs 1.2% of the field.

Opposite phase does not mean equal protection against noise. With a decision threshold at zero field, the minus symbol lies 0.795 from the threshold and the plus symbol 0.928. The midpoint between them is displaced by $(0.928-0.795)/2=0.067$ of the input field.

## Two drives without this protection

A plain phase modulator with nominal phases of $+90^\circ$ and $-90^\circ$, given the same relative errors, produces a separation of $90^\circ(1.10+0.85)=175.5^\circ$. The change is only 4.5° because the two errors partly cancel: the phases of the symbols are wrong by 9° and 13.5° in the same direction. Had both drives been 15% low, the separation would have changed by 27°.

The second case keeps the interferometer and its phase difference but places all of that difference in arm 1: $\phi_1=2\theta$, $\phi_2=0$. Now $\phi_c=\theta$, and

$$\frac{E}{E_{\rm in}}=i\,e^{i\theta}\sin\theta=\frac{e^{2i\theta}-1}{2}.$$

The power for each voltage is unchanged, but the field moves on a circle of radius 1/2 instead of a line. The separation becomes $180^\circ+\theta_++\theta_-$, which departs from opposition by 121° in the example. The voltage error is not the cause: two 14 V drives would give a slightly larger departure, $2\theta_0=124^\circ$. At full drive the two symbols even coincide, because arm phases of $+\pi$ and $-\pi$ are the same. Interference at null is therefore not sufficient; the drive must also leave the common phase alone.

## Which imperfections turn the phase

For balanced splitting, (2) gives a general rule. If the two values of $\sin(\Delta/2)$ have opposite signs,

$$\arg\frac{E_+}{E_-}=\pi+\phi_{c+}-\phi_{c-}\pmod{2\pi}.\tag{9}$$

A departure from 180° is the change of common phase between the symbols.

**Unequal arm gains.** Let the arm phases be $(1+m)\theta$ and $-(1-m)\theta$. The common phase is $m\theta$, which changes sign with the symbol, so the departure is $m(\theta_++\theta_-)$. For $m=0.01$ it is $0.01\times2.109$ rad, or 1.2°.

**An error on one electrode.** If the magnitude on electrode 1 is 0.5 V too large during the plus symbol alone, arm 1 gains an additional $\pi(0.5)/(40.7)=0.039$ rad. Half of this enters the common phase, and the departure is 1.1°.

**Unequal splitting.** Here the phasors have different lengths and (2) no longer applies. For two identical couplers that deviate from 3 dB, the paths have weights $a$ and $b$ with $a+b=1$. Put $\varepsilon=a-b$. Then

$$\frac{E}{E_{\rm in}}=a e^{i\theta}-b e^{-i\theta}=\varepsilon\cos\theta+i\sin\theta.\tag{10}$$

The cosines no longer cancel, and the straight line has opened into a thin ellipse. For the plus symbol, (10) equals $i(\sin\theta_+-i\varepsilon\cos\theta_+)$, with phase $\pi/2-\arctan(\varepsilon\cot\theta_+)$. For the minus symbol it equals $-i(\sin\theta_-+i\varepsilon\cos\theta_-)$, with phase $-\pi/2+\arctan(\varepsilon\cot\theta_-)$. Their difference departs from $\pi$ by

$$-\left[\arctan(\varepsilon\cot\theta_+)+\arctan(\varepsilon\cot\theta_-)\right].\tag{11}$$

The relative power $\sin^2\theta+\varepsilon^2\cos^2\theta$ runs from $\varepsilon^2$ to 1. An extinction ratio of 30 dB means $|\varepsilon|=10^{-30/20}=0.0316$, and for positive $\varepsilon$ the departure is −2.1°.

**An even phase response.** If both arms gain $cV^2$ besides their push-pull phases, the departure is $c(V_+^2-V_-^2)$. It vanishes for equal magnitudes, in accord with (7). One such term is the quadratic part of (8). Another is the Kerr effect, an index change $KF^2$. To relate $K$ to the optical Kerr index $n_2$, put a field $F+A\cos\omega t$ into a cubic polarisation. The terms at frequency $\omega$ are $3F^2A$ and $\tfrac34A^3$, so a static field acts four times as strongly as an optical amplitude of the same size. The intensity is $\tfrac12n\epsilon_0c_0A^2$, with $c_0$ the speed of light, and hence $K=2n\epsilon_0c_0n_2$. Then

$$c=\frac{2\pi L\Gamma}{\lambda g^2}\left(\frac{3n^5r^2}{8}+K\right).$$

With a rough $n_2=2\times10^{-19}$ m²/W, the two effects together give 0.05°, nearly all of it from the Kerr term. Using $V/g$ for the field in the AlN overstates this, since the core's higher permittivity lowers its field. Slower contributions, from the motion of ions and from deformation of the material, are not included.

The gain and splitting departures are mostly static offsets. With both drives at 14 V they would be 1.24° and −1.93°; the mirrored drive error changes them by about −0.03° and −0.18°. The corresponding change in the plain phase modulator is −4.5°. The protection is weakened by these defects but not lost.

## Comparison with real devices

The Pockels coefficient of AlN is small: the largest coefficient of lithium niobate is roughly thirty times greater. This is why the example needs a long arm and a high $V_\pi$, both far from what a compact transmitter would use. The AlN gap, roughly 6 eV, is far above the photon energy of 0.80 eV, which supports the neglect of voltage-dependent absorption. Real splitters are not perfectly balanced, and at the defect sizes assumed here this one moves the result most. If the extinction ratio were 20 dB instead of 30 dB, with the drives unchanged, (11) would give about 6.7° instead of 2.1°.

Silicon modulators that work by carrier depletion break a further assumption, because carriers change absorption as well as index and the phase is not linear in voltage. By (7), identical arms with mirrored drives still give opposite fields when the magnitudes are equal. With unequal magnitudes that guarantee is gone, and the departure has to be calculated from the measured $G(v)$ of the arm.

The example runs at 10 million symbols per second, a period of 100 ns. Light crosses the arm in 0.28 ns. A parallel-plate estimate for an electrode 5 µm wide, with relative permittivity 5, gives 2.2 pF and a charging time of 0.11 ns through 50 Ω. Fringing fields, which this estimate omits, can raise the capacitance and the charging time up to about three times for so narrow an electrode, depending on the material around it, and somewhat more if the oppositely driven electrode lies within about 10 µm. A metal electrode 0.5 to 1 µm thick also has a resistance of a few hundred ohms along its length, which brings the charging time to roughly 0.3 to 2 ns. Settling takes several times longer, but still only a small part of the symbol period, so the static formulas apply once each transition has settled. Reversing a 15.4 V drive once per symbol dissipates $2CV^2$ each time, which is about 10 mW per electrode with the parallel-plate capacitance and up to about 30 mW with fringing included. If at least 1 µm of oxide lies between each electrode and the ground, the average field across that oxide is below 0.16 MV/cm, against a breakdown field of several MV/cm. The local field is higher close to the electrode edges.

A temperature difference of 0.01 K between the arms, with a rough thermo-optic coefficient of $2.3\times10^{-5}$ K⁻¹, produces

$$\beta=\frac{2\pi L}{\lambda}\frac{dn}{dT}\,\delta T=0.037\ {\rm rad}.$$

By (6), the field magnitudes become 0.935 and 0.784, while the separation stays at 180° if both arm temperatures are the same for both symbols. A change in their mean enters the common phase, and the drive heat produces one, since roughly half of it is released in the electrodes and only at transitions. A rough estimate that treats the ground as a heat sink gives a warming of 0.01 to 0.06 K for alternating symbols. With random data the common phase then wanders by about 0.1 to 0.5° rms over microseconds, although it changes by only about 0.05° or less between adjacent symbols.

## Consequences for design and adjustment

The first requirement is that the two arm phases mirror each other. In a balanced device, an amplitude error shared by both outputs of a differential driver is harmless to the phase. An error on one output changes the separation unless it is a constant offset, the same for both symbols, which acts only as a bias. Matching the two electrode responses therefore protects the phase more directly than stabilising the overall drive level. A timing offset between the outputs also breaks the mirror relation during transitions.

Driving near $\pm V_\pi$ helps in two ways if the driver can supply the voltage: amplitude errors become second order, and the cotangents in (11) approach zero. It does not cure unequal gains. Their departure grows with drive and reaches $\pi m$ at full drive, or 1.8° for $m=0.01$.

Bias control has a different purpose. In a balanced device below full drive, a modest slow drift makes equal drives give unequal amplitudes without changing the separation, and a bias loop restores the equality. With unequal splitting the drift also alters the departure: at 30 dB and 14 V drives, a bias error of 0.3 rad moves it from −1.93° to −1.99°. It cannot repair a common phase that changes from symbol to symbol.

How much a residual departure matters depends on the receiver. If the whole of a 2.1° departure fell on one symbol, it would reduce that symbol's field component along the intended axis by $1-\cos2.1^\circ$, or 0.07%, which is negligible for a binary decision. It would also put $\sin2.1^\circ$, or 3.7%, of that symbol's field into the perpendicular component. Where a second modulator uses that component for independent data, leakage of this kind has to be budgeted. With unequal splitting, most of it is a constant offset: by (10), the perpendicular parts in the example are 0.012 and 0.019 of the input field, with the same sign for both symbols.
